# Second Variation for Spin-Orbit Coupling and Its Upper Bounds: verification in Python

```python
"""Second variation for spin-orbit coupling in an LAPW basis.

Result under test: let eps_n be the scalar-relativistic levels in M LAPW
functions per spin.  The lowest N states of each spin give the 2N standard
problem  A = eps_n delta + H_SO.  Its ordered eigenvalues mu_k satisfy
    lambda_k <= mu_k <= lambda_(k + 2M - 2N),
where lambda_k solve the full 2M generalized problem.
Operators (atomic units, m(r) = 1 - V/(2 c^2)):
    H_SR = p.(1/2m)p + V,   H_SO = V'/(4 m^2 c^2 r) sigma.L
Model: simple cubic lattice, one sphere per cell with a screened nuclear
charge, constant zero potential between the spheres.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import eigh, block_diag
from scipy.special import spherical_jn, eval_legendre
from numpy.polynomial.legendre import Legendre, leggauss

EV = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
C = 1.0 / const.fine_structure
LATTICE_A, RADIUS_A, SCREEN_A = 3.4, 1.65, 0.53      # angstrom
CHARGE, SCREEN_H = 52.0, 5.0
LMAX = 9
LIN_S_EV, LIN_OTHER_EV = -4.0, 8.0                  # linearization energies
a_lat, R, d_scr = LATTICE_A / BOHR, RADIUS_A / BOHR, SCREEN_A / BOHR
VOLUME = a_lat**3
b_rec = 2 * np.pi / a_lat
PAULI = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]


def potential(r, depth):
    """Potential in the sphere, zero at its surface, and its derivative."""
    def bare(s):
        g = 1 + SCREEN_H * np.expm1(s / d_scr)
        return -(1 + (CHARGE - 1) / g) / s
    g = 1 + SCREEN_H * np.expm1(r / d_scr)
    dg = SCREEN_H * np.exp(r / d_scr) / d_scr
    slope = (1 + (CHARGE - 1) / g) / r**2 + (CHARGE - 1) * dg / (g**2 * r)
    return depth * (bare(r) - bare(R)), depth * slope


def radial_data(energies, depth, steps=3000):
    """Solve for u_l and its energy derivative; return radial integrals."""
    x = np.linspace(np.log(1e-6), np.log(R), 2 * steps + 1)
    r = np.exp(x)
    V, dV = potential(r, depth)
    inv_m = 1 / (1 - V / (2 * C**2))
    l = np.arange(LMAX + 1)
    ll = l * (l + 1.0)
    h = x[2] - x[0]

    def slope(y, i):
        # y = (u, w, udot, wdot) with w = r^2 u'/m, derivative in ln r
        q = inv_m[i] * ll + 2 * r[i]**2 * (V[i] - energies)
        s = 1 / (inv_m[i] * r[i])
        return np.array([y[1] * s, r[i] * q * y[0], y[3] * s,
                         r[i] * (q * y[2] - 2 * r[i]**2 * y[0])])

    sol = np.zeros((steps + 1, 4, LMAX + 1))
    sol[0, 0] = 1.0
    sol[0, 1] = r[0] * inv_m[0] * l
    for n in range(steps):
        y, i = sol[n], 2 * n
        k1 = slope(y, i)
        k2 = slope(y + h / 2 * k1, i + 1)
        k3 = slope(y + h / 2 * k2, i + 1)
        k4 = slope(y + h * k3, i + 2)
        sol[n + 1] = y + h / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
    r, V, dV, inv_m = r[::2], V[::2], dV[::2], inv_m[::2]
    weight = np.ones(steps + 1)
    weight[1:-1:2], weight[2:-1:2] = 4, 2
    weight = weight * h / 3 * r                      # Simpson rule, dr = r dx
    out = []
    for j in l:
        f = sol[:, 0::2, j].T.copy()
        w = sol[:, 1::2, j].T.copy()
        norm = np.sqrt(np.sum(weight * r**2 * f[0]**2))
        f, w = f / norm, w / norm
        mix = np.sum(weight * r**2 * f[0] * f[1])
        f[1] -= mix * f[0]
        w[1] -= mix * w[0]
        overlap = (f * weight * r**2) @ f.T
        energy = ((w * weight / (2 * r**2 * inv_m)) @ w.T
                  + (f * weight * (inv_m * ll[j] / 2 + V * r**2)) @ f.T)
        spin_orbit = (f * weight * inv_m**2 * dV * r / (4 * C**2)) @ f.T
        edge = np.array([f[:, -1], w[:, -1] / (R**2 * inv_m[-1])])
        out.append((overlap, energy, spin_orbit, edge))
    return out


def bessel_and_slope(l, z):
    upper = spherical_jn(l + 1, z)
    if l == 0:
        return spherical_jn(0, z), -upper
    return (spherical_jn(l, z),
            (l * spherical_jn(l - 1, z) - (l + 1) * upper) / (2 * l + 1))


def angular_so(l, cosine, cross):
    """Angular integral of (2l+1)P_l(K.r) L (2l+1)P_l(K'.r)."""
    dP = Legendre.basis(l).deriv()(cosine)
    return -4j * np.pi * (2 * l + 1) * dP[..., None] * cross


def lapw_matrices(kpoint, radial):
    """H_SR, S, sphere part of S, p part of S, and the 2M matrix of H_SO."""
    grid = np.array([(i, j, k) for i in range(-2, 3) for j in range(-2, 3)
                     for k in range(-2, 3) if i*i + j*j + k*k <= 6], float)
    K = b_rec * (grid + np.array(kpoint))
    length = np.linalg.norm(K, axis=1)
    unit = np.where(length[:, None] > 1e-12,
                    K / np.maximum(length, 1e-12)[:, None], [0.0, 0.0, 1.0])
    cosine = np.clip(unit @ unit.T, -1, 1)
    cross = np.cross(unit[:, None, :], unit[None, :, :])
    g = np.linalg.norm(K[:, None] - K[None], axis=2)
    same = g < 1e-10
    gr = np.where(same, 1.0, g * R)
    ball = 4 * np.pi * R**3 / VOLUME
    step = np.where(same, 1 - ball / 3, -ball * spherical_jn(1, gr) / gr)
    H = 0.5 * (K @ K.T) * step
    sphere = np.zeros_like(H)
    X = np.zeros(H.shape + (3,), complex)
    p_part = None
    for l, (overlap, energy, so, edge) in enumerate(radial):
        value, slope = bessel_and_slope(l, length * R)
        ab = np.linalg.solve(edge, np.array([value, length * slope]))
        angular = 4 * np.pi * (2*l + 1) * eval_legendre(l, cosine) / VOLUME
        part = angular * (ab.T @ overlap @ ab)
        sphere += part
        H += angular * (ab.T @ energy @ ab)
        if l == 1:
            p_part = part
        if l > 0:
            X += (angular_so(l, cosine, cross) / VOLUME
                  * (ab.T @ so @ ab)[..., None])
    H_so = sum(np.kron(PAULI[i], X[:, :, i]) for i in range(3))
    return H, step + sphere, sphere, p_part, H_so


# --- operator identity, applied to an explicit spinor -----------------------
X3 = sp.symbols("x y z", real=True)
s = sp.symbols("s", positive=True)
rad = sp.sqrt(sum(q**2 for q in X3))
V_s = -5 * sp.exp(-s) / s
mass_s = 1 - V_s / 18                                # c = 3 in this test
half_inv = (1 / (2 * mass_s)).subs(s, rad)
coef = (sp.diff(V_s, s) / (36 * mass_s**2 * s)).subs(s, rad)
sig = [sp.Matrix([[0, 1], [1, 0]]), sp.Matrix([[0, -sp.I], [sp.I, 0]]),
       sp.Matrix([[1, 0], [0, -1]])]
psi = sp.Matrix([X3[0] * X3[1] + X3[2]**2, sp.I * X3[0] + X3[1] * X3[2]**2])


def sigma_p(v):
    return sum((-sp.I * sig[i] * v.diff(X3[i]) for i in range(3)),
               sp.zeros(2, 1))


left = sigma_p(half_inv * sigma_p(psi))
right = sp.zeros(2, 1)
for i in range(3):
    j, k = (i + 1) % 3, (i + 2) % 3
    right -= (half_inv * psi.diff(X3[i])).diff(X3[i])
    L_psi = -sp.I * (X3[j] * psi.diff(X3[k]) - X3[k] * psi.diff(X3[j]))
    right += coef * sig[i] * L_psi
point = dict(zip(X3, (sp.Rational(3, 5), sp.Rational(-2, 5),
                      sp.Rational(7, 10))))
identity_error = max(abs(complex(sp.N((left - right)[i].subs(point), 20)))
                     for i in range(2))
assert identity_error < 1e-12

# --- angular formula against quadrature of differentiated functions ---------
nodes, wts = leggauss(12)
phi = 2 * np.pi * np.arange(24) / 24
sin_t = np.sqrt(1 - nodes**2)
pts = np.stack([np.outer(sin_t, np.cos(phi)), np.outer(sin_t, np.sin(phi)),
                np.outer(nodes, np.ones(24))], axis=-1).reshape(-1, 3)
pw = np.repeat(wts, 24) * 2 * np.pi / 24
k1 = np.array([1.0, 2.0, -0.5]) / np.linalg.norm([1.0, 2.0, -0.5])
k2 = np.array([-0.3, 1.0, 1.4]) / np.linalg.norm([-0.3, 1.0, 1.4])
angular_error = 0.0
for l in (1, 2, 3):
    def wave(q):
        return (2*l + 1) * eval_legendre(l, q @ k2 / np.linalg.norm(q, axis=1))
    grad = np.stack([(wave(pts + 1e-4 * e) - wave(pts - 1e-4 * e)) / 2e-4
                     for e in np.eye(3)], axis=-1)
    bra = (2*l + 1) * eval_legendre(l, pts @ k1)
    numeric = np.sum((pw * bra)[:, None] * (-1j) * np.cross(pts, grad), axis=0)
    formula = angular_so(l, np.array(k1 @ k2), np.cross(k1, k2))
    angular_error = max(angular_error, np.max(abs(numeric - formula)))
assert angular_error < 1e-4      # finite differences of step 1e-4

# --- empty lattice: the LAPW matrices must return free electrons ------------
free = b_rec**2 / 2
H0, S0 = lapw_matrices((0, 0, 0),
                       radial_data(np.full(LMAX + 1, free), 0.0))[:2]
empty_error = np.max(abs(eigh(H0, S0, eigvals_only=True)[1:7] - free))
assert empty_error < 1e-5

# --- scalar-relativistic step at the zone centre ----------------------------
E_lin = np.full(LMAX + 1, LIN_OTHER_EV / EV)
E_lin[0] = LIN_S_EV / EV
radial = radial_data(E_lin, 1.0)
H, S, sphere, p_part, H_so = lapw_matrices((0, 0, 0), radial)
M = len(H)
eps, coeff = eigh(H, S)
p_weight = np.einsum("in,ij,jn->n", coeff, p_part, coeff)
closings = [i + 1 for i in range(M) if i == M-1 or eps[i+1] - eps[i] > 1e-7]
multiplets = list(zip([0] + closings[:-1], closings))
triplets = [m[0] for m in multiplets if m[1] - m[0] == 3 and m[0] < 12]
t = max(triplets, key=lambda i: p_weight[i])

# --- full problem and second variation --------------------------------------
lam = eigh(np.kron(np.eye(2), H) + H_so, np.kron(np.eye(2), S),
           eigvals_only=True)
T = block_diag(coeff, coeff)
W = T.conj().T @ H_so @ T
eps2 = np.concatenate([eps, eps])


def kept_and_dropped(N):
    keep = np.concatenate([np.arange(N), M + np.arange(N)])
    return keep, np.setdiff1d(np.arange(2 * M), keep)


def second_variation(N, levels, coupling):
    keep = kept_and_dropped(N)[0]
    return np.linalg.eigvalsh(np.diag(levels[keep])
                              + coupling[np.ix_(keep, keep)])


def check_bounds(sizes, levels, coupling, full):
    previous = None
    for N in sizes:
        mu = second_variation(N, levels, coupling)
        assert np.all(mu >= full[:2*N] - 1e-8)
        assert np.all(mu <= full[2*(M - N):] + 1e-8)
        if previous is not None:
            assert np.all(mu[:len(previous)] <= previous + 1e-8)
        previous = mu
    assert np.max(abs(previous - full)) < 1e-8       # last size is N = M


check_bounds(list(range(1, M, 4)) + [M], eps2, W, lam)

# triplet alone: doublet at -zeta, quartet at +zeta/2
six = np.concatenate([np.arange(t, t+3), M + np.arange(t, t+3)])
first = np.linalg.eigvalsh(W[np.ix_(six, six)])
zeta = -first[0]
assert zeta > 0
assert np.allclose(first, [-zeta]*2 + [zeta/2]*4, atol=1e-6 * zeta)

sizes = sorted({next(n for n in closings if n >= max(m, t + 3))
                for m in (t + 3, 12, 20, 30, 45, 60, M)})
lo, hi = 2 * t, 2 * t + 5
table = []
for N in sizes:
    mu = second_variation(N, eps2, W)
    assert np.max(abs(mu[0::2] - mu[1::2])) < 1e-8   # Kramers pairs
    table.append((N, mu[lo], mu[hi]))

# rigorous limit on the excess
N_ex = sizes[1]
keep, drop = kept_and_dropped(N_ex)
B_norm = np.linalg.norm(W[np.ix_(keep, drop)], 2)
q_min = np.linalg.eigvalsh(np.diag(eps2[drop]) + W[np.ix_(drop, drop)])[0]
mu_ex = second_variation(N_ex, eps2, W)
valid = lam[:2*N_ex] < q_min - 1e-6
assert valid.any()
limit = B_norm**2 / (q_min - lam[:2*N_ex][valid])
assert np.all((mu_ex - lam[:2*N_ex])[valid] <= limit + 1e-8)


def excess_and_estimate(scale):
    """True excess and second-order sum with H_SO multiplied by scale."""
    A = np.diag(eps2) + scale * W
    mu, vec = np.linalg.eigh(A[np.ix_(keep, keep)])
    link = scale * W[np.ix_(drop, keep)] @ vec[:, lo]
    estimate = np.sum(abs(link)**2 / (eps2[drop] - mu[lo]))
    return mu[lo] - np.linalg.eigvalsh(A)[lo], estimate


exc1, est1 = excess_and_estimate(1.0)
exc01, est01 = excess_and_estimate(0.1)
assert abs(exc01 / est01 - 1) < 0.05     # next order is linear in the scale

# --- general k and exchange field: different spatial states for each spin ---
FIELD_EV = 1.0
Hk, Sk, sph_k, _, Hso_k = lapw_matrices((0.1, 0.2, 0.3), radial)
shift = 0.5 * FIELD_EV / EV * sph_k
e_up, c_up = eigh(Hk - shift, Sk)
e_dn, c_dn = eigh(Hk + shift, Sk)
spin_overlap = abs(c_up.T @ Sk @ c_dn)
off_diagonal = np.max(spin_overlap - np.diag(np.diag(spin_overlap)))
assert off_diagonal > 1e-4
Tk = block_diag(c_up, c_dn)
lam_k = eigh(block_diag(Hk - shift, Hk + shift) + Hso_k,
             np.kron(np.eye(2), Sk), eigvals_only=True)
check_bounds(list(range(1, M, 4)) + [M], np.concatenate([e_up, e_dn]),
             Tk.conj().T @ Hso_k @ Tk, lam_k)

# --- sensitivity to the linearization energies ------------------------------
Hs, Ss = lapw_matrices((0, 0, 0), radial_data(E_lin + 1.0 / EV, 1.0))[:2]
moved = eigh(Hs, Ss, eigvals_only=True)[t] - eps[t]

print(f"lattice constant {LATTICE_A} angstrom, sphere radius {RADIUS_A} angstrom")
print(f"nuclear charge {CHARGE:.0f}, screening length {SCREEN_A} angstrom, "
      f"screening factor {SCREEN_H}")
print(f"linearization energies: s {LIN_S_EV} eV, other l {LIN_OTHER_EV} eV; "
      f"lmax {LMAX}")
print(f"LAPW functions per spin M = {M}, full problem size {2*M}")
print(f"operator identity error {identity_error:.1e} (atomic units)")
print(f"angular formula error {angular_error:.1e} (dimensionless)")
print(f"empty lattice: level {free*EV:.5f} eV, error {empty_error*EV:.1e} eV")
print("scalar levels at zone centre: first index, degeneracy, eV, p weight")
for i, j in multiplets[:8]:
    print(f"  {i+1:3d} {j-i:2d} {eps[i]*EV:11.5f} {p_weight[i]:7.4f}")
print(f"chosen triplet: scalar states {t+1} to {t+3}, {eps[t]*EV:.5f} eV")
print(f"triplet shift, linearization energies +1 eV: {moved*EV:.5f} eV")
print(f"triplet alone: zeta = {zeta*EV:.5f} eV, splitting {1.5*zeta*EV:.5f} eV")
print(f"followed spinor levels: numbers {lo+1} and {hi+1} in ascending order")
print("N, 2N, lower eV, upper eV, difference eV, excess lower eV, upper eV")
for N, low, high in table:
    print(f"  {N:3d} {2*N:4d} {low*EV:11.6f} {high*EV:11.6f} "
          f"{(high-low)*EV:9.6f} {(low-lam[lo])*EV:10.6f} "
          f"{(high-lam[hi])*EV:10.6f}")
print(f"full basis: lower {lam[lo]*EV:.6f} eV, upper {lam[hi]*EV:.6f} eV")
print(f"excess analysis at N = {N_ex}, lower followed level:")
print(f"  coupling norm ||B|| {B_norm*EV:.5f} eV, "
      f"lowest discarded-block level {q_min*EV:.5f} eV")
if lam[lo] < q_min:
    print(f"  rigorous limit {B_norm**2/(q_min-lam[lo])*EV:.6f} eV")
print(f"  true excess {exc1*EV:.6f} eV, second-order sum {est1*EV:.6f} eV")
print(f"  H_SO times 0.1: excess {exc01*EV:.4e} eV, sum {est01*EV:.4e} eV")
print(f"general k = (0.1, 0.2, 0.3) 2pi/a, exchange splitting {FIELD_EV} eV "
      "in spheres: bounds hold")
print(f"  largest overlap of unlike up and down spatial states "
      f"{off_diagonal:.4f}")
print("all assertions hold")
```

Running it gives:

```
lattice constant 3.4 angstrom, sphere radius 1.65 angstrom
nuclear charge 52, screening length 0.53 angstrom, screening factor 5.0
linearization energies: s -4.0 eV, other l 8.0 eV; lmax 9
LAPW functions per spin M = 81, full problem size 162
operator identity error 8.5e-140 (atomic units)
angular formula error 9.1e-07 (dimensionless)
empty lattice: level 13.01142 eV, error 1.4e-08 eV
scalar levels at zone centre: first index, degeneracy, eV, p weight
    1  1   -12.63540 -0.0000
    2  3     1.08206  0.8994
    5  1     6.09139  0.0000
    6  2     9.30307 -0.0000
    8  3    17.58464  0.1360
   11  3    18.92925 -0.0000
   14  3    18.97157 -0.0000
   17  2    22.93582  0.0000
chosen triplet: scalar states 2 to 4, 1.08206 eV
triplet shift, linearization energies +1 eV: 0.05833 eV
triplet alone: zeta = 0.85927 eV, splitting 1.28890 eV
followed spinor levels: numbers 3 and 8 in ascending order
N, 2N, lower eV, upper eV, difference eV, excess lower eV, upper eV
    4    8    0.222792    1.511696  1.288904   0.017829   0.004601
   13   26    0.210496    1.508444  1.297948   0.005534   0.001350
   20   40    0.210496    1.508444  1.297948   0.005534   0.001350
   30   60    0.206730    1.507518  1.300787   0.001767   0.000423
   45   90    0.206680    1.507505  1.300825   0.001717   0.000411
   61  122    0.206069    1.507358  1.301290   0.001106   0.000264
   81  162    0.204963    1.507094  1.302131  -0.000000   0.000000
full basis: lower 0.204963 eV, upper 1.507094 eV
excess analysis at N = 13, lower followed level:
  coupling norm ||B|| 0.60586 eV, lowest discarded-block level 18.96873 eV
  rigorous limit 0.019563 eV
  true excess 0.005534 eV, second-order sum 0.005500 eV
  H_SO times 0.1: excess 5.4597e-05 eV, sum 5.4563e-05 eV
general k = (0.1, 0.2, 0.3) 2pi/a, exchange splitting 1.0 eV in spheres: bounds hold
  largest overlap of unlike up and down spatial states 0.3928
all assertions hold
```
